# Closed-form speciation of aqueous HF from free molecular HF

## Result

Let $x$ be the concentration of free molecular HF in water to which only HF has been added. Let $h$, $f$ and $b$ be the concentrations of $\mathrm{H^+}$, $\mathrm{F^-}$ and $\mathrm{HF_2^-}$, and let $C$ be the total fluoride, counted in fluorine atoms. With hydroxide negligible,

$$h=\sqrt{K_a x(1+Kx)},\qquad f=\sqrt{\frac{K_a x}{1+Kx}},\qquad b=Kx\,f,$$

$$C=x+(1+2Kx)\sqrt{\frac{K_a x}{1+Kx}} .$$

Here $K_a$ is the acid constant of HF and $K$ the formation constant of bifluoride. Every $x>0$ gives one composition without solving a polynomial, and every $C>0$ belongs to one $x$.

Neglecting hydroxide shortens these formulas but is not what makes them closed. With the ion product of water $K_w$ retained,

$$h=\sqrt{K_w+K_a x(1+Kx)},\qquad f=\frac{K_a x}{h},\qquad b=Kxf .$$

A polynomial appears when $C$ is prescribed and $x$ is sought.

## Conventions and assumptions

The two fluoride equilibria and the ion product of water are

$$\mathrm{HF\rightleftharpoons H^++F^-},\quad K_a=\frac{hf}{x};\qquad \mathrm{HF+F^-\rightleftharpoons HF_2^-},\quad K=\frac{b}{xf};\qquad K_w=h\,[\mathrm{OH^-}].$$

Concentrations are in mol/L, so $K_a$ is in mol/L, $K$ in L/mol and $K_w$ in (mol/L)². The standard concentration is $c^\circ=1$ mol/L, and in the ideal solution $\mathrm{pH}=-\log_{10}(h/c^\circ)$. Neutral dimers and anions longer than bifluoride are left out at first. "Free HF" includes any $\mathrm{H_3O^+F^-}$ ion pairs that the measured constants do not distinguish from molecular HF.

## Derivation

The mass-action laws express every other species through $x$ and $h$:

$$f=\frac{K_a x}{h},\qquad b=Kxf=\frac{KK_a x^2}{h},\qquad [\mathrm{OH^-}]=\frac{K_w}{h}.$$

Electrical neutrality requires $h=f+b+[\mathrm{OH^-}]$. Inserting the three expressions gives

$$h=\frac{K_a x}{h}+\frac{KK_a x^2}{h}+\frac{K_w}{h}.$$

Each term on the right carries the same factor $1/h$, because each anion has charge $-1$ and its concentration at fixed $x$ is inversely proportional to $h$. Multiplication by $h$ therefore leaves

$$h^2=K_w+K_a x(1+Kx),$$

and the positive root is the acidity. This is why $x$ is the convenient parameter: the charge balance contains no fluoride total, and at given $x$ it is a pure square.

If $K_w$ is dropped, division of $K_a x$ by $h$ gives

$$f=\frac{K_a x}{\sqrt{K_a x(1+Kx)}}=\sqrt{\frac{K_a x}{1+Kx}} .$$

Bifluoride holds two fluorine atoms, so $C=x+f+2b=x+(1+2Kx)f$, which is the stated total.

**When hydroxide may be dropped.** Write $h_0$ for the short form. Then

$$\frac{h}{h_0}=\sqrt{1+\frac{K_w}{K_a x(1+Kx)}}\approx 1+\frac{K_w}{2K_a x(1+Kx)},$$

where the last step holds when $K_w\ll K_a x(1+Kx)$. With the constants used below, hydroxide raises $h$ by 1 % relative to $h_0$ at $x=7.3\times10^{-10}$ mol/L, where $C=7.0\times10^{-7}$ mol/L. For an etching bath the correction is of order $10^{-11}$.

## One total for each free concentration

With hydroxide included,

$$f^2=\frac{K_a^2x^2}{K_w+K_a x+K_aKx^2}=\frac{K_a^2}{K_w/x^2+K_a/x+K_aK}.$$

The denominator on the right falls as $x$ grows, so $f$ rises. Then $b=Kxf$ rises as well, and so does $C=x+f+2b$. It starts from zero and has no upper bound, since $C>x$. Each positive $C$ is therefore reached once.

To find $x$ from $C$ without hydroxide, isolate the root as $C-x=(1+2Kx)\sqrt{K_ax/(1+Kx)}$, square it, and multiply by $1+Kx$:

$$P(x)=(C-x)^2(1+Kx)-K_a x(1+2Kx)^2=0 .$$

This is a cubic with leading coefficient $K(1-4K_aK)$. Its values at three points are

$$P(-1/K)=K_a/K>0,\qquad P(0)=C^2>0,\qquad P(C)=-K_aC(1+2KC)^2<0 .$$

For $4K_aK<1$, $P$ is negative at $x\to-\infty$ and positive at $x\to+\infty$. There is then one root below $-1/K$, one between 0 and $C$, and one above $C$. The middle root is the physical one. The upper root has $C-x<0$ and solves the equation with the wrong sign of the square root; squaring admitted it.

In an implementation it is simpler not to form the cubic. The function $C(x)$ is increasing, it vanishes at $x=0$, and at $x=C$ it exceeds the prescribed total. Bisection on $(0,C)$ therefore converges to the physical root, and the same procedure works with hydroxide included.

## Regimes

Taking the logarithm of $h_0$ and differentiating gives

$$\frac{d\ln h}{d\ln x}=\frac12\left(1+\frac{Kx}{1+Kx}\right)=\frac{1+2Kx}{2(1+Kx)} .$$

The slope runs from $1/2$, where fluoride is the main anion, to 1, where bifluoride is. The two are equal at $x=1/K$, since $b/f=Kx$.

The ratio $h/C$, protons released per fluorine atom, follows from dividing $C$ by $h=f(1+Kx)$. It is smaller than the share of fluorine held in ions, $1-x/C$, because bifluoride carries two fluorine atoms per charge:

$$\frac{C}{h}=\sqrt{\frac{x}{K_a(1+Kx)}}+\frac{1+2Kx}{1+Kx}.$$

Both terms increase with $x$, so $h/C$ falls steadily. Three regimes are well separated if $K_aK\ll1$:

- For $x\ll K_a$ (but $x\gg K_w/K_a$), the first term is small and the second is near 1. The acid is almost fully dissociated and $h\approx C$.
- For $K_a\ll x\ll 1/K$, most fluoride is molecular and $h\approx\sqrt{K_aC}$, the ordinary weak-acid law. With the constants used below, $K_aK=0.0027$, this window is narrow and the law is rough: $h/\sqrt{K_aC}$ runs from 0.79 at $C=0.003$ mol/L to 1.10 at $C=0.1$ mol/L.
- For $x\gg1/K$, the two terms tend to $1/\sqrt{K_aK}$ and 2. With $s=\sqrt{K_aK}$, this gives $h/C\to s/(1+2s)$.

In the last regime $h/C$ no longer falls towards zero on further concentration, as it would in the weak-acid law, because added HF binds fluoride. Free fluoride itself saturates:

$$f^2=\frac{K_a}{K}\,\frac{Kx}{1+Kx}<\frac{K_a}{K}.$$

It follows that $b/x=Kf<s$. These are limits of the ideal model. They are not predictions for concentrated acid, where activities and longer anions matter.

## Worked example: a dilute HF bath

Take the rough room-temperature constants $K_a=6.8\times10^{-4}$ mol/L and $K=4$ L/mol, and choose $x=0.2$ mol/L. Then $Kx=0.8$ and

$$h=\sqrt{6.8\times10^{-4}\times0.2\times1.8}=0.01565\ \text{mol/L},$$

$$f=\frac{h}{1.8}=0.00869\ \text{mol/L},\qquad b=0.8f=0.00695\ \text{mol/L}.$$

The total is $C=0.2+0.00869+2\times0.00695=0.2226$ mol/L. With 20.006 g/mol for HF and a solution density of about 1000 g/L, this is 0.445 wt% HF. The ideal pH is 1.81.

About 7 % of $C$ appears as $\mathrm{H^+}$, and bifluoride amounts to 3.5 % of free HF. The ceiling $s$ on that ratio is 5.2 %. Fluoride stands at 0.0087 mol/L against its ceiling of 0.0130 mol/L. At this total, the roots of the cubic are $-0.2502$, $0.2000$ and $0.2503$ mol/L. The spurious upper root lies close enough to the physical one that an unbracketed root search could return it.

If bifluoride is omitted while $C$ is held fixed, the result is $h=0.01197$ mol/L, which is 24 % below the full value. Bifluoride formation removes free fluoride, and more HF must then dissociate to satisfy $K_a$. The weak-acid formula therefore errs noticeably even in this dilute bath.

## Added salts and dissolved oxide

Let spectator ions carry a net anionic charge concentration $A$, positive for an excess of spectator anions. Neutrality becomes $h=A+f+b+K_w/h$. Multiplication by $h$ gives

$$h^2-Ah-Q=0,\qquad Q=K_w+K_a x(1+Kx),$$

$$h=\frac A2+\sqrt{\frac{A^2}{4}+Q}.$$

The other root is negative because the product of the roots is $-Q$. For $A<0$ the sum subtracts nearly equal numbers when $A^2\gg Q$. The equivalent form $h=Q/\bigl(|A|/2+\sqrt{A^2/4+Q}\bigr)$ avoids this loss of digits.

The total still rises with $x$ at fixed $A$. Using neutrality to replace $f+b$,

$$C=x+\left(h-A-\frac{K_w}{h}\right)+\frac{KK_a x^2}{h}.$$

$Q$ grows with $x$, hence so do $h$ and $-K_w/h$. The last term grows if $h/x^2$ falls. For $A\ge0$,

$$\frac{h}{x^2}=\frac{A}{2x^2}+\sqrt{\frac{A^2}{4x^4}+\frac{Q}{x^4}},$$

and no term here increases. For $A<0$, $h/x^2$ is $Q/x^2$, which falls, divided by a sum that rises. Bisection for $x$ on $(0,C)$ therefore remains safe as long as $K_w$ is kept, since the total then still vanishes at $x=0$. If $K_w$ is dropped and $A<0$, the total tends to $|A|$ as $x\to0$, and a root exists only for $C>|A|$.

**Buffered limit.** Ammonium fluoride gives $A<0$, with ammonium a spectator as long as its own dissociation is negligible. If $A^2\gg4Q$ and $K_w$ is negligible, then $h\approx K_a x(1+Kx)/|A|$, and

$$f\approx\frac{|A|}{1+Kx},\qquad b\approx\frac{|A|Kx}{1+Kx}.$$

The direction in which $f$ moves depends on the salt content. Without $K_w$, neutrality reads $K_ax/f+|A|=f(1+Kx)$, or $f-|A|=(Kx/f)\,(K_a/K-f^2)$, so added HF moves $f$ from $|A|$ towards $\sqrt{K_a/K}$. For $|A|>\sqrt{K_a/K}$, which is 0.013 mol/L with the constants above (about 0.015 mol/L with the activity correction given below), added HF lowers $f$ by converting it to bifluoride. For smaller $|A|$ the dissociation of the added HF prevails and $f$ still rises, which the approximate expression for $f$ omits. The rise is at most about 2 % while $4Q/A^2\le0.1$, but it is large outside the buffered limit: for $|A|=0.001$ mol/L and $x=0.2$ mol/L, $f$ is nine times $|A|$. In the unbuffered solution it raises $f$. Buffered etchants with several mol/L of salt lie outside the ideal-solution assumption, so there these expressions show the trend but not reliable values.

**Dissolved oxide.** Silica consumes HF and releases strong acid:

$$\mathrm{SiO_2+6HF\to SiF_6^{2-}+2H^++2H_2O}.$$

For dissolved silicon at concentration $m$, use $A=2m$ and replace $C$ by $C-6m$. Suppose that 50 wafers of 300 mm diameter each lose 100 nm of oxide from both faces into 30 L. With an oxide density of about 2200 kg/m³, $m=8.6\times10^{-4}$ mol/L, and $6m=5.2\times10^{-3}$ mol/L of fluoride is bound. Compared with the fresh bath, $x$ falls by 1.8 %, $h$ rises by 4.4 % and $b$ falls by 7.6 %. Bifluoride changes most because it responds both to the lower $x$ and to the higher $h$, as $b=KK_a x^2/h$ shows. These are ideal-solution values; with the Davies coefficient of the next section applied to both the fresh and the loaded bath, $h$ rises by 4.1 % and $b$ falls by 6.6 %. The shifts also assume that $\mathrm{SiF_6^{2-}}$ remains intact and unprotonated near pH 1.8. With a trial p$K$ of 1.9 for $\mathrm{HSiF_6^-}$, $h$ would rise by only 2.6 % and $b$ would fall by 6.3 %.

## Corrections to the species model

**Activity.** Let all singly charged ions share the activity coefficient $\gamma$, and let neutral HF have coefficient one. The equilibrium laws become $K_a=\gamma^2hf/x$ and $K=b/(xf)$; in the second, $\gamma$ cancels. With hydroxide negligible, $h=f(1+Kx)$ as before, so

$$(\gamma h)^2=K_a x(1+Kx).$$

At given $x$ the proton activity is unchanged, while the ion concentrations grow by $1/\gamma$. At fixed $C$, $x$ must fall slightly to supply these ions. The Davies expression is

$$\log_{10}\gamma=-0.51\left(\frac{\sqrt I}{1+\sqrt I}-0.3I\right),$$

with $I$ the ionic strength divided by $c^\circ$. In the example it gives $\gamma=0.877$ at an ionic strength of 0.0177 mol/L. Then $h$ rises by 12.9 % and $b$ by 12.0 %, yet the pH, now $-\log_{10}(\gamma h/c^\circ)$, remains 1.81. Agreement of a pH reading with the ideal value therefore does not confirm the ideal ion concentrations.

**Further species.** If $\mathrm{H_2F_3^-}$ forms from bifluoride and HF with constant $K_t$, its concentration is $K_t x b=KK_t x^2f$. It joins the charge balance, which becomes

$$h^2=K_w+K_a x(1+Kx+KK_t x^2),$$

and it adds $3K_t x b$ to $C$. A neutral dimer with constant $K_d$ has concentration $K_d x^2$. It carries no charge, so $h(x)$ is unchanged, and it adds $2K_d x^2$ to $C$. The parametrisation remains closed in both cases. With $\mathrm{H_2F_3^-}$, however, $f^2=K_ax/(1+Kx+KK_tx^2)$ without hydroxide passes a maximum at $x=1/\sqrt{KK_t}$, so the large-$x$ limits above and the uniqueness argument through rising $f$ do not carry over.

With a trial $K_t=0.5$ L/mol at fixed $C$, $h$ changes by $+1.7$ % and $b$ by $-3.0$ %. A neutral dimer matters far more if it exists in appreciable amount, which is contested. With a trial $K_d=2.7$ L/mol, $x$ falls by 38 %, $h$ by 28 % and $b$ by 46 %. These figures hold $K_a$ and $K$ fixed. Constants fitted to data with dimers included would differ, so the figures measure sensitivity and are not an estimated error. Constants should be taken from one species model and used with that model.

## Relation to a real bath

Dilute HF of roughly half a percent by weight, near room temperature, is a real regime for stripping silicon oxide, and the example lies in it. The assumed oxide load binds 2.3 % of the bath's total fluoride. To first order the loading shifts are proportional to the oxide dissolved, so thinner films give smaller shifts. Apart from the contested dimer, the activity correction changes the hydrogen-ion concentration $h$ most among the corrections to the full model sized here, by about 13 %, although the pH hardly moves. Uncertainty in $K$ matters more for bifluoride: raising $K$ by 25 % at fixed $C$ raises $b$ by 17 %. A bath 5 K warmer, with a rough dissociation enthalpy of $-13$ kJ/mol and $K$ held fixed, has $h$ lower by 3.9 %. These corrections already change the second significant figure of the ion concentrations: $h$ goes from 0.016 to 0.018 mol/L with activity, and $b$ from 0.0070 to 0.0078 mol/L with activity or 0.0081 mol/L with the larger $K$. More figures are printed only to make the arithmetic traceable.

The calculation supplies $x$, $b$ and $h$ as inputs to an etch-rate law. It does not supply the rate, which also depends on the surface reactions, the oxide and transport to the wafer. The numerical output lists the composition at other values of $x$.

## Computed results

```
Ka = 6.80e-04 mol/L, K = 4.00 L/mol (rough)
Kw = 1.0e-14 (mol/L)^2
free HF x = 0.200 mol/L, K*x = 0.800
H+ h = 0.01565 mol/L
F- f = 0.00869 mol/L
HF2- b = 0.00695 mol/L
OH- = 6.391e-13 mol/L
total fluoride C = 0.22260 mol/L
molar mass HF = 20.006 g/mol
solution density = 1000 g/L (rough)
HF content = 0.445 wt%
ideal pH = 1.806
h/C = 0.0703, b/x = 0.0348
cubic roots = -0.2502, 0.2000, 0.2503 mol/L
same C, no HF2-: h = 0.01197 mol/L
same C, no HF2-: x = 0.21063 mol/L
f = b at x = 0.250 mol/L, C = 0.2777 mol/L
large-x limit: f = 0.01304 mol/L
large-x limit: h/C = 0.0472, s = 0.0522
hydroxide correction to h = 2.04e-11 (relative)
hydroxide correction 1 % at x = 7.32e-10 mol/L
  there C = 6.99e-07 mol/L
table: x, h, f, b, C in mol/L; h/C
  1.0e-06 2.608e-05 2.608e-05 1.043e-10 2.708e-05 0.9631
  1.0e-04 2.608e-04 2.607e-04 1.043e-07 3.609e-04 0.7226
  1.0e-02 2.659e-03 2.557e-03 1.023e-04 1.276e-02 0.2084
  2.0e-01 1.565e-02 8.692e-03 6.954e-03 2.226e-01 0.0703
  1.0e+00 5.831e-02 1.166e-02 4.665e-02 1.105e+00 0.0528
activity coefficient = 0.8767
ionic strength = 0.01766 mol/L
pH with activity = 1.810
trial Kt = 0.50, Kd = 2.70 L/mol
dissociation enthalpy = -13.0 kJ/mol (rough)
Ka at +5 K = 6.237e-04 mol/L
load: 50 wafers, 300 mm, both faces
oxide film = 100 nm, bath = 30 L
oxide density = 2200 kg/m3 (rough)
dissolved silicon = 8.628e-04 mol/L
fluoride bound = 5.177e-03 mol/L
changes from neglected effects in x, h, b (%)
  activity: -1.4, +12.9, +12.0
  H2F3- present: -0.7, +1.7, -3.0
  neutral dimer: -37.9, -28.1, -46.3
  K raised 25 %: -1.0, +4.6, +17.2
  bath 5 K warmer: +0.4, -3.9, -3.7
  dissolved oxide: -1.8, +4.4, -7.6
largest effect on HF2-: neutral dimer
```
